# Opposite shifts of mixed potential with rotating-disk speed in electroless deposition: a numerical check

```python
"""Mixed potential E of a rotating disc on which metal ions are reduced and a
reductant is oxidized at zero net current.  Result under test:
    dE/dln(w) = (b_r/2) (1 - x) / (1 + x b_r/b_g),   x = k_r/k_g,
with limits +b_r/2 (metal ion alone transport-limited) and -b_g/2 (reductant
alone transport-limited).  w: angular speed; k_g, k_r: Tafel current densities of
gold-ion reduction and reductant oxidation at bulk concentration; b_g, b_r:
their e-fold Tafel slopes.  Units: mV, mA/cm2, mM, cm, s.
A bath is (gold mM, reductant mM, gold rate factor, reductant rate factor)."""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gamma

FARADAY = const.physical_constants["Faraday constant"][0]
TEMP = 333.15
THERMAL = 1e3 * const.R * TEMP / FARADAY
ALPHA_G, ALPHA_R = 0.5, 0.4
B_G, B_R = THERMAL / ALPHA_G, THERMAL / ALPHA_R
N_G, N_R = 1, 3
D_G, D_R, NU = 1.0e-5, 1.5e-5, 5.0e-3
J0_G, C_REF = 0.02, 20.0        # gold exchange current at C_REF, where E = 0
KAPPA_R, E_REF = 20.0, -200.0   # reductant current per mM at E_REF
BATH_A = (0.5, 4.0, 1.0, 1.0)
BATH_B = (20.0, 0.2, 1.0, 1.0)
RPM = (100, 400, 1600)


def omega(rpm):
    return 2 * np.pi * rpm / 60


# Rotating-disc flow: radial F, azimuthal G, axial H in similarity variables
def flow(s, y):
    F, dF, G, dG, H = y
    return np.array([dF, F*F - G*G + H*dF, dG, 2*F*G + H*dG, -2*F])


def flow_ends(p, q):
    return np.array([p[0], p[2] - 1, p[4], q[0], q[2]])


mesh = np.linspace(0, 15, 300)
guess = np.array([0.5*mesh*np.exp(-mesh), 0.5*(1 - mesh)*np.exp(-mesh),
                  np.exp(-0.6*mesh), -0.6*np.exp(-0.6*mesh),
                  -0.88*(1 - np.exp(-mesh))**2])
disc_flow = solve_bvp(flow, flow_ends, mesh, guess, tol=1e-7, max_nodes=20000)
assert disc_flow.status == 0
SHEAR = disc_flow.y[1, 0]
SWIRL = disc_flow.y[3, 0]
LEVICH = (SHEAR / 3)**(1/3) / gamma(4/3)


def flux_coefficient(schmidt):
    """Levich-type coefficient from the complete axial velocity profile."""
    def rhs(s, y):
        return np.concatenate([flow(s, y[:5]), [y[4], np.exp(schmidt*y[5])]])
    end = 6 / schmidt**(1/3)
    sol = solve_ivp(rhs, (0, end), [0, SHEAR, 1, SWIRL, 0, 0, 0],
                    method="DOP853", rtol=1e-10, atol=1e-14)
    assert sol.success
    return schmidt**(-1/3) / sol.y[6, -1]


deviation_500 = 1 - flux_coefficient(500.0) / LEVICH
deviation_large = 1 - flux_coefficient(5e5) / LEVICH
assert abs(deviation_large) < 0.005
assert 9 < deviation_500 / deviation_large < 11.5


def kinetic(E, bath):
    cg, cr, fg, fr = bath
    return (fg * J0_G * cg / C_REF * np.exp(-E / B_G),
            fr * KAPPA_R * cr * np.exp((E - E_REF) / B_R))


def levich(n, D, c, w):
    return 1e-3 * LEVICH * n * FARADAY * D**(2/3) * NU**(-1/6) * w**0.5 * c


def limits(bath, w):
    return levich(N_G, D_G, bath[0], w), levich(N_R, D_R, bath[1], w)


def balance_potential(bath, w):
    Lg, Lr = limits(bath, w)

    def mismatch(E):
        kg, kr = kinetic(E, bath)
        return np.log((1/kr + 1/Lr) / (1/kg + 1/Lg))
    return brentq(mismatch, -1500, 500, xtol=1e-10)


def slope_formula(bath, w):
    kg, kr = kinetic(balance_potential(bath, w), bath)
    x = kr / kg
    return B_R / 2 * (1 - x) / (1 + x * B_R / B_G)


# Independent road: discretized convective diffusion with kinetic boundary
CELLS, DEPTH = 4000, 0.015
STEP = DEPTH / CELLS
HEIGHT = STEP * np.arange(CELLS)


def grid_current(n, D, c, k_current, w):
    rate = 1e3 * k_current / (n * FARADAY * c)
    speed = SHEAR * w**1.5 * NU**-0.5 * HEIGHT**2
    p = speed * STEP / (2 * D)
    bands = np.zeros((3, CELLS))
    bands[1] = -2.0
    bands[1, 0] = -(1 + STEP * rate / D)
    bands[0, 1:] = 1 + p[:-1]
    bands[2, :-1] = 1 - p[1:]
    source = np.zeros(CELLS)
    source[-1] = -(1 + p[-1])
    surface = solve_banded((1, 1), bands, source)[0]
    return k_current * surface


def grid_potential(bath, w):
    def mismatch(E):
        kg, kr = kinetic(E, bath)
        return np.log(grid_current(N_G, D_G, bath[0], kg, w)
                      / grid_current(N_R, D_R, bath[1], kr, w))
    return brentq(mismatch, -1500, 500, xtol=1e-9)


def grid_slope(bath, w, h=0.05):
    return (grid_potential(bath, w*np.exp(h))
            - grid_potential(bath, w*np.exp(-h))) / (2*h)


W_MID = omega(400)
ratio = levich(N_G, D_G, 1, W_MID) / levich(N_R, D_R, 1, W_MID)
BATH_EQUAL = (20.0, 20.0 * ratio, 1.0, 1.0)
BATH_MORE_R = (20.0, 26.0 * ratio, 1.0, 1.0)
BATH_LESS_R = (20.0, 14.0 * ratio, 1.0, 1.0)
BATH_SLOW = (20.0, 4.0, 1e-3, 1e-3)
BATH_DISPLACE = (0.5, 4e4, 1.0, 1e-4)
BATH_FAST_G = (0.5, 4.0, 1e4, 1.0)
BATH_FAST_R = (20.0, 0.2, 1.0, 1e4)
grid_slopes = {}
worst_E = worst_slope = 0.0
for bath in (BATH_A, BATH_B, BATH_EQUAL, BATH_MORE_R, BATH_LESS_R,
             BATH_SLOW, BATH_DISPLACE, BATH_FAST_G, BATH_FAST_R):
    found = grid_slope(bath, W_MID)
    grid_slopes[bath] = found
    error_E = abs(grid_potential(bath, W_MID) - balance_potential(bath, W_MID))
    error_s = abs(found - slope_formula(bath, W_MID))
    worst_E, worst_slope = max(worst_E, error_E), max(worst_slope, error_s)
    assert error_E < 0.05 and error_s < 0.03
    assert -B_G/2 - 0.03 < found < B_R/2 + 0.03
assert grid_slopes[BATH_A] > 0 > grid_slopes[BATH_B]
assert abs(grid_slopes[BATH_EQUAL]) < 0.03
assert grid_slopes[BATH_MORE_R] > 0.1 and grid_slopes[BATH_LESS_R] < -0.1
assert abs(grid_slopes[BATH_SLOW]) < 0.1
assert grid_slopes[BATH_DISPLACE] > 0
assert abs(grid_slopes[BATH_FAST_G] - B_R/2) < 0.03
assert abs(grid_slopes[BATH_FAST_R] + B_G/2) < 0.03


def limit_law(bath, w, depletion=True):
    """Closed potential when the scarcer reactant is transport-limited."""
    Lg, Lr = limits(bath, w)
    if Lg < Lr:
        offset = -B_R * np.log(1 - Lg/Lr) if depletion else 0.0
        return E_REF + B_R * np.log(Lg / (KAPPA_R * bath[1])) + offset
    offset = B_G * np.log(1 - Lr/Lg) if depletion else 0.0
    return -B_G * np.log(Lr / (J0_G * bath[0] / C_REF)) + offset


for rpm in RPM:
    for bath in (BATH_FAST_G, BATH_FAST_R):
        assert abs(grid_potential(bath, omega(rpm))
                   - limit_law(bath, omega(rpm))) < 0.05

# Effects left out of the model, switched on one at a time
SC_G = flux_coefficient(NU / D_G) / LEVICH
SC_R = flux_coefficient(NU / D_R) / LEVICH
O2_AIR, D_O2, N_O2 = 0.15, 4e-5, 4


def extended_potential(bath, w, back=False, oxygen=0.0, schmidt=False):
    Lg, Lr = limits(bath, w)
    if schmidt:
        Lg, Lr = Lg * SC_G, Lr * SC_R
    L_ox = levich(N_O2, D_O2, oxygen, w)

    def net(E):
        kg, kr = kinetic(E, bath)
        reverse = J0_G * np.exp((1 - ALPHA_G) * E / THERMAL) if back else 0.0
        return (kg - reverse)/(1 + kg/Lg) + L_ox - kr/(1 + kr/Lr)
    return brentq(net, -1500, 500, xtol=1e-10)


def current(bath, w):
    kg, _ = kinetic(balance_potential(bath, w), bath)
    return 1 / (1/kg + 1/limits(bath, w)[0])


MOLAR_MASS, DENSITY = 196.97, 19.3
UM_PER_H = 1e-3 * MOLAR_MASS / (N_G * FARADAY * DENSITY) * 3600 * 1e4

print(f"temperature {TEMP:.2f} K; RT/F {THERMAL:.2f} mV")
print(f"transfer coefficients: gold {ALPHA_G}, reductant {ALPHA_R}")
print(f"Tafel slopes per e-fold: gold {B_G:.2f}, reductant {B_R:.2f} mV")
print(f"electrons: gold {N_G}, reductant {N_R}")
print(f"D gold {D_G:.1e}, D reductant {D_R:.1e}, viscosity {NU:.1e} cm2/s")
print(f"gold exchange current {J0_G} mA/cm2 at {C_REF:.0f} mM, E = 0")
print(f"reductant rate {KAPPA_R:.0f} mA/cm2 per mM at {E_REF:.0f} mV")
print(f"gold molar mass {MOLAR_MASS} g/mol, density {DENSITY} g/cm3")
print(f"wall shear a {SHEAR:.5f}; Levich coefficient C {LEVICH:.4f}")
print(f"Levich excess: Sc=500 {100*deviation_500:.2f} %, "
      f"Sc=5e5 {100*deviation_large:.3f} %")
print(f"limit slopes per ln(w): A {B_R/2:+.2f}, B {-B_G/2:+.2f} mV")
print(f"limit slopes per decade: A {B_R/2*np.log(10):+.1f}, "
      f"B {-B_G/2*np.log(10):+.1f} mV")
print(f"grid against formula, worst: E {worst_E:.4f} mV, "
      f"slope {worst_slope:.4f} mV")
for name, bath in (("A", BATH_A), ("B", BATH_B)):
    print(f"bath {name}: gold {bath[0]} mM, reductant {bath[1]} mM")
    for rpm in RPM:
        w = omega(rpm)
        Lg, Lr = limits(bath, w)
        E = balance_potential(bath, w)
        kg, kr = kinetic(E, bath)
        i = current(bath, w)
        print(f" {rpm} rpm, w {w:.2f} rad/s: L_M {Lg:.4f}, L_R {Lr:.4f} mA/cm2")
        print(f"  k_M {kg:.3f}, k_R {kr:.3f} mA/cm2; x {kr/kg:.4f}")
        print(f"  E full {E:.1f}, limit {limit_law(bath, w):.1f}, "
              f"no depletion {limit_law(bath, w, False):.1f} mV")
        print(f"  slope {slope_formula(bath, w):+.2f} mV; i {i:.4f} mA/cm2; "
              f"growth {i*UM_PER_H:.2f} um/h")
    lo, hi = omega(RPM[0]), omega(RPM[-1])
    full = balance_potential(bath, hi) - balance_potential(bath, lo)
    ideal = limit_law(bath, hi) - limit_law(bath, lo)
    print(f" shift {RPM[0]} to {RPM[-1]} rpm: full {full:+.1f}, "
          f"limit {ideal:+.1f} mV")
for name, bath in (("A", BATH_A), ("B", BATH_B)):
    E = balance_potential(bath, W_MID)
    changes = [extended_potential(bath, W_MID, **option) - E for option in
               ({"schmidt": True}, {"back": True}, {"oxygen": 0.01*O2_AIR})]
    print(f"neglected, {name}, 400 rpm: Schmidt {changes[0]:+.2f}, "
          f"back {changes[1]:+.3f}, 1% air O2 {changes[2]:+.2f} mV")
    drawn = 2 * current(bath, W_MID) / levich(1, D_G, 1.0, W_MID)
    print(f" buffer (50+50 mM, 2 OH- per electron): {drawn:.2f} mM drawn, "
          f"about {THERMAL*drawn*2/50:.1f} mV")
L_air = levich(N_O2, D_O2, O2_AIR, W_MID)
print(f"O2 in air (rough) {O2_AIR} mM, D {D_O2:.0e} cm2/s, {N_O2} electrons: "
      f"limit {L_air:.3f} mA/cm2")
print(f" ratio to L_M in A {L_air/limits(BATH_A, W_MID)[0]:.2f}, "
      f"to L_R in B {L_air/limits(BATH_B, W_MID)[1]:.2f}")
air_shift = (extended_potential(BATH_A, W_MID, oxygen=O2_AIR)
             - balance_potential(BATH_A, W_MID))
print(f" full-air shift of E in A at 400 rpm {air_shift:+.1f} mV")
GOLD_SHE, PH = 100.0, 10.0
margin = (GOLD_SHE + balance_potential(BATH_A, omega(RPM[0]))
          + np.log(10) * THERMAL * PH)
print(f"H2 margin, A, 100 rpm: {margin:.0f} mV (pH {PH:.0f}, "
      f"gold at rough {GOLD_SHE:+.0f} mV SHE, hydrogen at standard pressure)")
RADIUS = 0.25
reynolds = omega(RPM[-1]) * RADIUS**2 / NU
print(f"Reynolds number at {RPM[-1]} rpm, radius {RADIUS} cm: {reynolds:.0f}")
assert margin > 0 and reynolds < 1e5
print("done: every assertion held")
```

Running it gives:

```
temperature 333.15 K; RT/F 28.71 mV
transfer coefficients: gold 0.5, reductant 0.4
Tafel slopes per e-fold: gold 57.42, reductant 71.77 mV
electrons: gold 1, reductant 3
D gold 1.0e-05, D reductant 1.5e-05, viscosity 5.0e-03 cm2/s
gold exchange current 0.02 mA/cm2 at 20 mM, E = 0
reductant rate 20 mA/cm2 per mM at -200 mV
gold molar mass 196.97 g/mol, density 19.3 g/cm3
wall shear a 0.51023; Levich coefficient C 0.6205
Levich excess: Sc=500 3.85 %, Sc=5e5 0.376 %
limit slopes per ln(w): A +35.89, B -28.71 mV
limit slopes per decade: A +82.6, B -66.1 mV
grid against formula, worst: E 0.0000 mV, slope 0.0006 mV
bath A: gold 0.5 mM, reductant 4.0 mM
 100 rpm, w 10.47 rad/s: L_M 0.1087, L_R 3.4192 mA/cm2
  k_M 60.071, k_R 0.112 mA/cm2; x 0.0019
  E full -671.6, limit -671.4, no depletion -673.8 mV
  slope +35.74 mV; i 0.1085 mA/cm2; growth 0.41 um/h
 400 rpm, w 41.89 rad/s: L_M 0.2174, L_R 6.8385 mA/cm2
  k_M 25.476, k_R 0.223 mA/cm2; x 0.0087
  E full -622.3, limit -621.7, no depletion -624.0 mV
  slope +35.19 mV; i 0.2156 mA/cm2; growth 0.82 um/h
 1600 rpm, w 167.55 rad/s: L_M 0.4349, L_R 13.6770 mA/cm2
  k_M 11.131, k_R 0.432 mA/cm2; x 0.0388
  E full -574.8, limit -571.9, no depletion -574.3 mV
  slope +32.90 mV; i 0.4185 mA/cm2; growth 1.59 um/h
 shift 100 to 1600 rpm: full +96.8, limit +99.5 mV
bath B: gold 20.0 mM, reductant 0.2 mM
 100 rpm, w 10.47 rad/s: L_M 4.3490, L_R 0.1710 mA/cm2
  k_M 0.175, k_R 11.434 mA/cm2; x 65.2526
  E full -124.6, limit -125.5, no depletion -123.2 mV
  slope -27.93 mV; i 0.1684 mA/cm2; growth 0.64 um/h
 400 rpm, w 41.89 rad/s: L_M 8.6979, L_R 0.3419 mA/cm2
  k_M 0.338, k_R 6.758 mA/cm2; x 19.9890
  E full -162.4, limit -165.3, no depletion -163.0 mV
  slope -26.22 mV; i 0.3255 mA/cm2; growth 1.24 um/h
 1600 rpm, w 167.55 rad/s: L_M 17.3958, L_R 0.6838 mA/cm2
  k_M 0.609, k_R 4.220 mA/cm2; x 6.9288
  E full -196.2, limit -205.1, no depletion -202.8 mV
  slope -22.02 mV; i 0.5885 mA/cm2; growth 2.24 um/h
 shift 100 to 1600 rpm: full -71.5, limit -79.6 mV
neglected, A, 400 rpm: Schmidt -2.75, back -0.000, 1% air O2 +2.20 mV
 buffer (50+50 mM, 2 OH- per electron): 0.99 mM drawn, about 1.1 mV
neglected, B, 400 rpm: Schmidt +2.39, back -0.200, 1% air O2 +1.17 mV
 buffer (50+50 mM, 2 OH- per electron): 1.50 mM drawn, about 1.7 mV
O2 in air (rough) 0.15 mM, D 4e-05 cm2/s, 4 electrons: limit 0.658 mA/cm2
 ratio to L_M in A 3.02, to L_R in B 1.92
 full-air shift of E in A at 400 rpm +107.0 mV
H2 margin, A, 100 rpm: 89 mV (pH 10, gold at rough +100 mV SHE, hydrogen at standard pressure)
Reynolds number at 1600 rpm, radius 0.25 cm: 2094
done: every assertion held
```
